# How oxygen shapes the directional lone pair in litharge SnO

**Q:** I picture litharge SnO like this. Each tin has four oxygens on one side. Its two remaining valence electrons occupy a hybrid of tin 5s and 5p that points to the empty side. Oxygen sets the geometry, but the lone pair is made of tin orbitals alone. What is wrong with that?

**A:** Begin with what mixes 5s and 5p. In a free atom the potential is even under inversion, 5s is even and $5p_z$ is odd, so $\langle s|V_{\rm atom}|p_z\rangle=0$. The crystal must supply the mixing. Neighbouring tin atoms can contribute to it, but two other routes matter for your question.

The tin site in litharge has no inversion centre, so the crystal potential can couple the orbitals directly, with $d=\langle s|V_{\rm crystal}|p_z\rangle$. Both orbitals also couple to oxygen 2p, which can mix them indirectly. Your picture keeps the first route and leaves out the second.

**Q:** Can the indirect route be seen without a full band calculation?

**A:** Three real, orthonormal orbitals suffice: $s$ for tin 5s, $z$ for tin $5p_z$, and $o$ for a combination of oxygen 2p orbitals. "Outward" means away from the oxygen plane. The positive lobe of $z$ points outward, and that of $o$ points toward tin.

I take each coupling to have the opposite sign to the corresponding overlap, as is usual for valence orbitals. Then $\langle s|H|o\rangle=-a$. The lobe of $z$ that faces oxygen is negative, so $\langle z|H|o\rangle=+b$, with $a,b>0$. The three rows of $Hc=Ec$ are

$$(E-E_s)c_s=d\,c_z-a\,c_o,$$
$$(E-E_z)c_z=d\,c_s+b\,c_o,$$
$$(E-E_o)c_o=-a\,c_s+b\,c_z.$$

For $E\neq E_o$ the third row gives

$$c_o=\frac{-a\,c_s+b\,c_z}{E-E_o}.$$

Put this into the second row:

$$(E-E_z)c_z=d\,c_s-\frac{ab}{E-E_o}c_s+\frac{b^2}{E-E_o}c_z.$$

Collecting the $c_z$ terms on the left and dividing gives

$$\frac{c_z}{c_s}=\frac{d-ab/(E-E_o)}{E-E_z-b^2/(E-E_o)}.$$

A positive ratio makes $s$ and $z$ add on the outward side. The numerator is the effective 5s–5p coupling. It contains an oxygen term even when $d=0$, and that term changes sign at $E=E_o$.

**Q:** Which filled state then points outward?

**A:** Set $d=0$. Tin 5s and oxygen 2p form a lower, bonding state and an upper, antibonding state, both filled. The third state, mainly $5p_z$, is empty.

If the antibonding state lies between $E_o$ and $E_z$, the numerator is negative. Both parts of the denominator are negative too, so the ratio is positive and the state points outward.

For a bonding state below $E_o$ the numerator is positive. The denominator is $-(E_z-E)+b^2/(E_o-E)$, which is negative if $b^2/(E_o-E)<E_z-E$. Under that condition the bonding state leans toward oxygen. Both signs in fact hold at any coupling. With $d=0$ the first two rows give $c_z/c_s=-b(E-E_s)/[a(E-E_z)]$. The lowest state lies below $E_s$, and the middle one lies between $E_s$ and $E_z$ because the eigenvalues interlace with these two levels.

For numbers, take levels computed for free pseudo-atoms in the local-density approximation (LDA): $E_s=-10.78$, $E_z=-3.85$ and $E_o=-9.19$ eV (a fuller expansion of the orbital tails lowers each by 0.01–0.02 eV). The couplings $a=b=2.0$ eV are round model values, not fitted to SnO. The antibonding state comes out at $-8.39$ eV, so $E-E_o=0.80$ eV and

$$\frac{c_z}{c_s}=\frac{-4.0/0.80}{-4.54-4.0/0.80}=\frac{-5.0}{-9.54}\approx0.52.$$

The bonding state is at $-12.30$ eV, with $E-E_o=-3.11$ eV:

$$\frac{c_z}{c_s}=\frac{4.0/3.11}{-8.45+4.0/3.11}=\frac{1.29}{-7.16}\approx-0.18.$$

**Q:** But both states are filled. Why don't the two leanings cancel?

**A:** The empty state prevents it. Measure the filled mixing by

$$P_{sz}=2\sum_{\rm filled}c_sc_z,$$

where the 2 counts spin. The corresponding cross term in the electron density is $2P_{sz}\,s(\mathbf r)z(\mathbf r)$, so positive $P_{sz}$ means extra charge outside. The three eigenvectors form a complete orthonormal set, hence $\sum_{\rm all}c_sc_z=0$ and

$$P_{sz}=-2(c_sc_z)_{\rm empty}.$$

With $d=0$, the first two rows give, for the empty state at energy $E$,

$$c_s=-\frac{a\,c_o}{E-E_s},\qquad c_z=\frac{b\,c_o}{E-E_z}.$$

Therefore

$$P_{sz}=\frac{2ab\,c_o^2}{(E-E_s)(E-E_z)}.$$

By the variational principle the highest eigenvalue is at least as large as $E_s$ and $E_z$. Equality would make $s$ or $z$ itself an eigenvector, which nonzero $a$ and $b$ forbid. Both denominators are therefore positive. Nor can $c_o$ vanish, since the first two rows would then make the whole vector zero. So in this model with $d=0$ and the two lower states filled, the net lobe points outward at any coupling strength. If either $a$ or $b$ is zero, the product $ab$ vanishes and the indirect route is closed.

**Q:** And when the direct coupling is present?

**A:** For weak coupling the empty state has $c_z\approx1$ and $E\approx E_z$. The third row gives $c_o\approx b/(E_z-E_o)$, because the term in $a\,c_s$ is of higher order. The first row then gives

$$c_s\approx\frac{d-a\,c_o}{E_z-E_s}=\frac{d-ab/(E_z-E_o)}{E_z-E_s}.$$

Multiplying by $-2$,

$$P_{sz}\approx\frac{2}{E_z-E_s}\left[\frac{ab}{E_z-E_o}-d\right].$$

A negative $d$ helps the outward lobe and a positive $d$ opposes it.

This is a weak-coupling result, and 2.0 eV is not weak. At $d=0$ the formula gives $2(4.0/5.34)/6.93\approx0.22$. To compare, find the full value from the two filled states. The first row gives $c_o/c_s=-(E-E_s)/a$, which is $0.76$ for the bonding state and $-1.20$ for the antibonding one. Normalization gives $c_s^2=1/[1+(c_z/c_s)^2+(c_o/c_s)^2]$, or about $0.62$ and $0.37$. Multiplying by the ratios $c_z/c_s$, with unrounded values throughout, gives $c_sc_z\approx-0.112$ and $+0.195$, so $P_{sz}\approx2(0.083)\approx0.17$. The weak formula is about 30% too high relative to this value, though its sign is right.

**Q:** That is a model with couplings you chose. What happens in the actual crystal?

**A:** I use a self-consistent LDA calculation with norm-conserving pseudopotentials. Its minimal basis consists of computed atomic orbitals: tin 5s and 5p, oxygen 2s and 2p. The lattice parameters are rounded, $a=3.80$ Å, $c=4.84$ Å and $u=0.24$, which gives a Sn–O distance of 2.23 Å.

Above the oxygen 2s bands there are two groups of filled bands. The deep group holds two electrons per SnO unit and the upper group six. The groups are counted by band index. Their mean energies are 9.0 and 4.4 eV below the highest filled level found at the high-symmetry points examined. These energies belong to the minimal basis; I have not tested how they converge with basis size. Orbital populations divide overlap charge equally between the two orbitals concerned.

- **Deep group:** 0.96 electrons in tin 5s, 0.05 in tin $5p_z$ and 0.87 in oxygen 2p. The 5s–O 2p overlap population is $+0.48$, so it is bonding. Its $P_{sz}$ is $-0.11$.
- **Upper group:** 0.70 electrons in tin 5s, 0.64 in tin $5p_z$ and 3.90 in oxygen 2p. The overlap population is $-0.50$, so it is antibonding on balance. Its $P_{sz}$ is $+0.70$.

Much of the 5s charge is thus in the deep group, which leans toward oxygen. The outward mixing comes from the upper group, in agreement with the signs of the three-level model. The sum over all filled bands is $0.58$; the small remainder comes from the oxygen 2s bands.

**Q:** Orbital populations depend on how one defines the orbitals. Is the lobe visible in the density itself?

**A:** Yes. Compare points 1.2 Å from tin along the axis. For the upper group the density is 0.224 e/Å$^3$ outside and 0.028 e/Å$^3$ inside, a ratio of 8. For the deep group it is 0.040 outside and 0.086 inside, a ratio of about 0.5.

I then added further s, p and d functions while holding the potential fixed. The upper-group values became 0.210 and 0.029 e/Å$^3$, changes of about $-6\%$ and $+4\%$ relative to the minimal basis. The deep-group values became 0.039 and 0.086 e/Å$^3$. The direction of the asymmetry is unchanged in both groups.

These densities do not by themselves measure the $5p_z$ part. The oxygen plane lies $0.24\times4.84=1.16$ Å below tin, so the inner point is almost in that plane. Oxygen tails reach it, and their interference term with 5s is negative there, about $-0.023$ e/Å$^3$ for the upper group. That term does not make the lobe: dropping the $5p_z$ amplitude from the upper-group states, without renormalizing, leaves about 0.05 e/Å$^3$ on both sides. The density shows which group carries the lobe; $P_{sz}$ shows that 5s–5p mixing takes part.

**Q:** Then remove oxygen from the mixing. If I am wrong, the lone pair should disappear.

**A:** The answer depends on what "tin orbital" means. In each cut below, the crystal potential is held fixed and selected couplings are removed. The tin sublattice alone keeps its on-site coupling and its tin–tin couplings, with two electrons per tin.

With the original atomic orbitals, $d=+1.86$ eV, which opposes the outward lobe. The full crystal has $P_{sz}=0.58$. The tin sublattice alone gives $-0.33$: its 5s–5p hybrid points toward oxygen. Removing $d$ but keeping oxygen raises the value to $1.02$. In this description your tin-only hybrid exists, but it has the wrong direction.

Atomic orbitals on neighbouring sites overlap, however. One can instead use symmetrically orthogonalized orbitals, the columns of $S^{-1/2}$, where $S$ is the overlap matrix. Write $S=1+\sigma$. To first order $S^{-1/2}\approx1-\tfrac12\sigma$, so each new tin orbital contains some of its oxygen neighbours, and of its tin neighbours too. This form only shows the idea. Here the eigenvalues of $S$ run from about 0.3 to 3.3, so the series does not converge and the exact $S^{-1/2}$ is used. Part of what was tin–oxygen coupling is then counted as on-site tin coupling. Now $d=-0.55$ eV, with the opposite sign, and the results are:

- full crystal: $P_{sz}=0.39$;
- tin sublattice alone: $0.15$;
- 5s coupling to oxygen 2s and 2p removed, all else kept: $0.17$ (to 2p only: $0.24$; to 2s only: $0.32$);
- on-site $d$ removed, all else kept: $0.34$.

Cutting the 5s–oxygen coupling removes about 57% of the full value, while cutting $d$ removes about 13%. These losses need not add to 100%. Cutting both together still leaves 0.09, which comes through tin–tin 5s–5p coupling. The routes also interfere: cutting that tin–tin coupling alone raises the value to 0.46. Oxygen 2s, which the three-level model leaves out, is part of the oxygen route. Cutting the $5p_z$ coupling to oxygen 2p alone leaves 0.37, and cutting it to both 2s and 2p leaves 0.15.

**Q:** So a tin-only hybrid can point outward after all?

**A:** In the orthogonalized description, yes, with about 40% of the full mixing. But those "tin" orbitals already contain oxygen tails, so this does not rescue a lone pair free of oxygen. Nor does it justify saying that direct mixing is absent. The size and even the sign of the direct part depend on the orbital definition.

What both descriptions share is that coupling to oxygen makes $P_{sz}$ more outward than the tin sublattice alone gives. In one it reverses the direction; in the other it supplies the larger part. That is the sense in which the lone pair relies on oxygen.

**Q:** SnO is used as a p-type semiconductor. Do its holes sit in this lone pair?

**A:** Not simply. Of the four high-symmetry points examined, $\Gamma$ has the highest filled state. It is 45% tin 5s, 55% oxygen 2p and less than 1% tin $5p_z$. A hole there is taken from a 5s–oxygen state with almost no $5p_z$ population. The lobe belongs to the upper group as a whole, not to this one state. The true valence maximum may lie between the points examined, and I have calculated neither an effective mass nor a mobility.

**Q:** How close is this calculation to a real SnO film?

**A:** The lattice parameters are typical of the bulk crystal. The gap is not: the calculation gives 0.03 eV between $\Gamma$ and M, whereas the measured indirect gap is roughly 0.7 eV. The computed value is sensitive to the rounding of the structure: $a=3.803$ Å, $c=4.838$ Å and $u=0.2383$ give 0.09 eV and move the atomic-orbital $d$ from 1.86 to 1.90 eV, while the $P_{sz}$ values shift by less than 0.005. Giving the atomic orbitals longer tails, still in a minimal basis, gives 0.04 eV; I have not tested a larger self-consistent basis. LDA commonly underestimates gaps, and the number should not be used for device design. Spin–orbit coupling is also omitted. A nonrelativistic all-electron tin atom gives a rough 5p splitting of 0.43 eV, about 6% of the 6.93 eV separation between the pseudo-atom 5s and 5p levels, or 7% of the 6.12 eV separation in the nonrelativistic atom itself. That ratio indicates a scale, not a calculated change in the lobe.

Real films also break the assumption of a perfect, motionless crystal. Vacancies, grain boundaries and thermal motion change the local surroundings of tin, and I have not calculated how far they move $P_{sz}$. Since the structure was fixed throughout, the results describe where the electrons go in litharge SnO, not why SnO adopts that structure.

**Q:** How should I word my original statement, then?

**A:** "In litharge SnO, the outward lone pair is carried by filled states that are, on balance, antibonding between tin 5s and oxygen 2p, with tin $5p_z$ mixed in." If you add that the crystal field also mixes 5s and 5p directly, name the orbitals in which you measure it.

## Values computed for the example and the checks

```
Lattice a, c: 3.80, 4.84 Angstrom; u = 0.24
Sn-O distance: 2.227 Angstrom
Atomic levels Sn 5s, Sn 5p, O 2p: -10.78, -3.85, -9.19 eV
Sn 5s-5pz dipole length: 0.777 Angstrom
Model couplings a, b: 2.0, 2.0 eV; d = 0
Model bonding: E = -12.30 eV, cz/cs = -0.180
Model antibonding: E = -8.39 eV, cz/cs = 0.525
Weak model P_sz, diagonalized / formula: 0.001290 / 0.001294
Ionic Hamiltonian difference from pyscf: 0.0140 eV
SCF cycles: 9; density residual: 8.2e-06 electrons
Valence electrons per cell: 20.00000
Mean energies from valence top, deep / upper: -9.04 / -4.42 eV
deep: Sn 5s, Sn 5pz, O 2p = 0.955, 0.054, 0.873 electrons per SnO
deep: Sn 5s-O 2p overlap population = 0.4790 electrons
deep: P_sz = -0.1127
deep: density at +/-1.2 Angstrom = 0.0395 / 0.0862 e/Angstrom^3
deep: same in wider basis = 0.0387 / 0.0858 e/Angstrom^3
upper: Sn 5s, Sn 5pz, O 2p = 0.695, 0.635, 3.895 electrons per SnO
upper: Sn 5s-O 2p overlap population = -0.5042 electrons
upper: P_sz = 0.6992
upper: density at +/-1.2 Angstrom = 0.2238 / 0.0280 e/Angstrom^3
upper: same in wider basis = 0.2099 / 0.0291 e/Angstrom^3
Highest filled special point: Gamma; lowest empty: M
Gap between these points: 0.03 eV
Highest filled state, Sn 5s / Sn 5pz / O 2p: 44.7 / 0.7 / 54.6 percent
atomic orbitals: direct on-site coupling d = 1.862 eV
atomic orbitals: full P_sz = 0.5765
atomic orbitals: tin sublattice alone P_sz = -0.3342
atomic orbitals: no on-site d, P_sz = 1.0158
orthogonal orbitals: direct on-site coupling d = -0.553 eV
orthogonal orbitals: full P_sz = 0.3878
orthogonal orbitals: tin sublattice alone P_sz = 0.1526
orthogonal orbitals: no on-site d, P_sz = 0.3362
orthogonal orbitals: no Sn 5s-O coupling, P_sz = 0.1686
Rough Sn 5p spin-orbit splitting: 0.43 eV
```
